# Estimating the exchange ratio of manganese silicide from its helix period: a program that tests the result

```python
# Result under test: for unit spins on a simple cubic lattice with bond energy
#   -J Si.Sj - D e.(Si x Sj)   (each bond once, e = unit vector from i to j)
# the ground state is a body-diagonal helix of period L, and
#   D/J = sqrt(3) tan(2 pi a / (sqrt(3) L)),   a = lattice spacing.
# Energies are in units of J; wavevectors k are in radians per spacing a.
# J2 = second-neighbour exchange, K = cubic anisotropy (-K sum m_i^4).
import numpy as np
from scipy.optimize import minimize, minimize_scalar

period = 18.0      # nm
spacing = 0.456    # nm


def ratio_diagonal(a, L):
    return np.sqrt(3) * np.tan(2 * np.pi * a / (np.sqrt(3) * L))


ratio = ratio_diagonal(spacing, period)
turn_edge = 2 * np.pi * spacing / period
turn_diag = turn_edge / np.sqrt(3)
ratio_edge = np.tan(turn_edge)

# Test 1: lowest eigenvalue of the Fourier-space bond matrix, free k.
axes = np.eye(3)
bond_matrices = [-np.eye(3) + ratio * np.cross(e, np.eye(3)).T for e in axes]


def lowest_eigenvalue(k):
    m = np.zeros((3, 3), dtype=complex)
    for bond, angle in zip(bond_matrices, k):
        m += 0.5 * (bond * np.exp(1j * angle) + bond.T * np.exp(-1j * angle))
    return np.linalg.eigvalsh(m)[0]


rng = np.random.default_rng(4)
runs = []
for _ in range(8):
    start = rng.uniform(-0.6, 0.6, 3)
    runs.append(minimize(lowest_eigenvalue, start, method="Nelder-Mead",
                         options={"xatol": 1e-9, "fatol": 1e-15,
                                  "maxiter": 1500, "maxfev": 3000}))
best = min(runs, key=lambda r: r.fun)
found_period = 2 * np.pi * spacing / np.linalg.norm(best.x)
# The energy valley is shallow in direction, which limits the angles found.
assert np.allclose(np.abs(best.x), turn_diag, rtol=2e-3)
assert abs(found_period / period - 1) < 1e-4
# A coarse scan of the whole zone must find nothing lower.
scan = np.linspace(-np.pi, np.pi, 17)
zone_min = min(lowest_eigenvalue((x, y, z))
               for x in scan for y in scan for z in scan)
assert zone_min >= best.fun - 1e-10


# Explicit spin vectors of a helix whose plane is normal to k.
def spin(position, k):
    normal = k / np.linalg.norm(k)
    u = np.cross(normal, [0.3, 0.5, -0.7])
    u /= np.linalg.norm(u)
    v = np.cross(normal, u)
    phase = 0.3 + np.dot(k, position)
    return u * np.cos(phase) + v * np.sin(phase)


second_bonds = [np.array(b) for b in
                [(1, 1, 0), (1, -1, 0), (1, 0, 1),
                 (1, 0, -1), (0, 1, 1), (0, 1, -1)]]


def helix_energy(k, d, j2=0.0):
    s0 = spin(np.zeros(3), k)
    total = 0.0
    for e in axes:
        s1 = spin(e, k)
        total -= np.dot(s0, s1) + d * np.dot(e, np.cross(s0, s1))
    if j2:
        for b in second_bonds:
            total -= j2 * np.dot(s0, spin(b, k))
    return total


def relax_turn(pattern, d, j2=0.0):
    p = np.array(pattern, dtype=float)
    return minimize_scalar(lambda t: helix_energy(t * p, d, j2),
                           bounds=(0.01, 1.0), method="bounded",
                           options={"xatol": 1e-10})


# Test 2: turn angle and energy for edge, face and body diagonals.
gains = []
for m, pattern in enumerate([(1, 0, 0), (1, 1, 0), (1, 1, 1)], start=1):
    res = relax_turn(pattern, ratio)
    formula = -(3 - m) - m * np.sqrt(1 + ratio**2 / m)
    assert abs(res.fun - formula) < 1e-12
    assert abs(np.tan(res.x) - ratio / np.sqrt(m)) < 1e-6
    gains.append(-3.0 - res.fun)
assert gains[0] < gains[1] < gains[2]
assert abs(best.fun - (-3.0 - gains[2])) < 1e-9
edge_run = relax_turn((1, 0, 0), ratio_edge)
assert abs(2 * np.pi * spacing / edge_run.x - period) < 1e-4

# Test 3: second-neighbour exchange at the same observed period.
j2 = 0.1
ratio_j2 = ratio * (1 + 4 * j2 * np.cos(turn_diag))
res = relax_turn((1, 1, 1), ratio_j2, j2)
period_j2 = 2 * np.pi * spacing / (np.sqrt(3) * res.x)
assert abs(period_j2 - period) < 1e-4

# Test 4: cubic anisotropy distorts an edge helix: phi = u + b sin(4u).
aniso = 0.5 * turn_edge**2
u_grid = np.linspace(0, 2 * np.pi, 256, endpoint=False)


def distorted_energy(params):
    q, b = params[0] * turn_edge, params[1]
    phi = u_grid + b * np.sin(4 * u_grid)
    phi_next = u_grid + q + b * np.sin(4 * (u_grid + q))
    step = phi_next - phi
    return np.mean(-np.cos(step) - ratio_edge * np.sin(step)
                   - aniso * (np.cos(phi)**4 + np.sin(phi)**4))


res = minimize(distorted_energy, [1.0, -0.02], method="Nelder-Mead",
               options={"xatol": 1e-9, "fatol": 1e-15,
                        "maxiter": 1500, "maxfev": 3000})
shift_numeric = 1 / res.x[0] - 1
shift_formula = aniso**2 / (32 * turn_edge**4)
# The formula is leading order in K and in the turn angle.
assert abs(shift_numeric / shift_formula - 1) < 0.10

# Finer mesh with one spin per Mn atom (four per cubic cell).
fine_spacing = spacing / 4**(1 / 3)
ratio_fine = ratio_diagonal(fine_spacing, period)
short_period = 0.9 * period
ratio_short = ratio_diagonal(spacing, short_period)

print(f"Helix period L: {period:.1f} nm")
print(f"Lattice spacing a: {spacing:.3f} nm")
print(f"Spacings per period L/a: {period / spacing:.2f}")
print(f"Small-angle estimate 2 pi a/L: {turn_edge:.5f}")
print(f"Turn per bond, body-diagonal helix: {turn_diag:.5f} rad")
print(f"Turn per bond, body-diagonal helix: {np.degrees(turn_diag):.3f} deg")
print(f"Turn per bond, edge helix: {np.degrees(turn_edge):.3f} deg")
print(f"D/J, body-diagonal helix (ground state): {ratio:.5f}")
print(f"D/J, if helix ran along a cube edge: {ratio_edge:.5f}")
print(f"Period from free minimisation over k: {found_period:.4f} nm")
print("Free-minimum |k_i| a:", np.round(np.abs(best.x), 5), "rad")
print("Energy gain over ferromagnet, per spin, at the same D/J:")
for name, gain in zip(["edge", "face diagonal", "body diagonal"], gains):
    print(f"  {name}: {gain:.7f} J")
print(f"Body-diagonal minus edge gain: {gains[2] - gains[0]:.2e} J")
print(f"Finer mesh spacing, one spin per Mn: {fine_spacing:.4f} nm")
print(f"D/J on finer mesh: {ratio_fine:.5f}")
print(f"D/(J a), original mesh: {ratio / spacing:.4f} 1/nm")
print(f"D/(J a), finer mesh: {ratio_fine / fine_spacing:.4f} 1/nm")
print(f"Assumed J2/J: {j2:.2f}")
print(f"D/J with J2, same period: {ratio_j2:.5f}")
print(f"Change of D/J due to J2: {100 * (ratio_j2 / ratio - 1):.1f} %")
print(f"Assumed shorter period: {short_period:.1f} nm")
print(f"D/J for shorter period: {ratio_short:.5f}")
print(f"Change for shorter period: {100 * (ratio_short / ratio - 1):.1f} %")
print(f"Assumed anisotropy K: {aniso:.5f} J")
print(f"Edge-helix period shift by K, minimised: {100 * shift_numeric:.3f} %")
print(f"Edge-helix period shift by K, formula: {100 * shift_formula:.3f} %")
print("PASS")
```

Output:

```
Helix period L: 18.0 nm
Lattice spacing a: 0.456 nm
Spacings per period L/a: 39.47
Small-angle estimate 2 pi a/L: 0.15917
Turn per bond, body-diagonal helix: 0.09190 rad
Turn per bond, body-diagonal helix: 5.265 deg
Turn per bond, edge helix: 9.120 deg
D/J, body-diagonal helix (ground state): 0.15962
D/J, if helix ran along a cube edge: 0.16053
Period from free minimisation over k: 18.0000 nm
Free-minimum |k_i| a: [0.0919 0.0919 0.0919] rad
Energy gain over ferromagnet, per spin, at the same D/J:
  edge: 0.0126597 J
  face diagonal: 0.0126995 J
  body diagonal: 0.0127129 J
Body-diagonal minus edge gain: 5.32e-05 J
Finer mesh spacing, one spin per Mn: 0.2873 nm
D/J on finer mesh: 0.10039
D/(J a), original mesh: 0.3501 1/nm
D/(J a), finer mesh: 0.3495 1/nm
Assumed J2/J: 0.10
D/J with J2, same period: 0.22320
Change of D/J due to J2: 39.8 %
Assumed shorter period: 16.2 nm
D/J for shorter period: 0.17748
Change for shorter period: 11.2 %
Assumed anisotropy K: 0.01267 J
Edge-helix period shift by K, minimised: 0.775 %
Edge-helix period shift by K, formula: 0.781 %
PASS
```
